# Removing the Spurious Linear Field from a Periodic Screw-Dipole Cell

## A square cell with a short dipole

Take a square cell of side $L$ in the $xy$ plane. It holds two straight screw dislocations along $z$ with Burgers vectors $+b$ and $-b$, and the short vector from the first to the second has length $\delta$ along $x$. Positive means that the displacement $u_z=u$ grows by $b$ on a counterclockwise circuit. One line gives $u=b\theta/2\pi$, with $\theta$ the polar angle about it. With $w=x+iy$ and the pair centred at the origin, the far field is

$$u\simeq\frac{b}{2\pi}\,\mathrm{Im}\frac{\delta}{w}=-\frac{b\delta}{2\pi}\frac{y}{x^2+y^2}.$$

The naive recipe adds the fields of all image dipoles in a block of $(2N_1+1)\times(2N_2+1)$ cells and hopes for a periodic result. To test the hope, move the observation point up by one cell. Every row of images then takes the place of its neighbour, and the change of the sum is what enters at one edge minus what leaves at the other. Seen from the midpoint of the move, these two rows lie at $y=\pm M_2L$, with $M_i=N_i+\tfrac12$. They contribute equally:

$$D_2=-\frac{b\delta}{\pi L}\sum_{n=-N_1}^{N_1}\frac{M_2}{n^2+M_2^2}\;\to\;-\frac{b\delta}{\pi L}\int_{-M_1/M_2}^{M_1/M_2}\frac{dt}{1+t^2}=-\frac{2b\delta}{\pi L}\arctan\frac{M_1}{M_2}.$$

A square block gives $D_2=-b\delta/2L$, however large it is. Each edge dipole weakens as $1/N$, but their number grows as $N$. Infinite rows along $x$, stacked afterwards, give $-b\delta/L$; infinite columns along $y$, placed side by side afterwards, give zero. The answer depends on the order of summation, which is conditional convergence in plain sight.

The limiting jump does not depend on where in the cell the move begins. The fault is therefore a linear field, which can be measured and removed. A second question remains: is the periodic field that is left the one an atomistic cell should contain?

## The dipole field and its cut

For a general cell let $c_1,c_2$ be the in-plane cell vectors, written as complex numbers and ordered counterclockwise, and let $A$ be the cell area. The core $+b$ sits at $-\delta/2$ and the core $-b$ at $+\delta/2$, with $\delta=\delta_x+i\delta_y$. The medium is linear and elastically isotropic in the $xy$ plane, which holds for a hexagonal crystal with the lines along its $c$ axis. The stresses are then $C_{44}\nabla u$, and equilibrium is $\nabla^2u=0$. One dipole has

$$u_{\rm d}(w)=\frac{b}{2\pi}\arg\frac{w+\delta/2}{w-\delta/2}.$$

With the principal value of the argument, $u_{\rm d}$ jumps where the ratio is a negative real number, which is the segment joining the cores. For $\delta$ along $x$, a point just above the segment has argument $-\pi$ and one just below has $+\pi$. The jump, upper minus lower, is therefore $-b$. If $b$ is a lattice period along $z$, the atoms on the two sides still fit.

Away from the cores,

$$\log\frac{1+\delta/2w}{1-\delta/2w}=\frac{\delta}{w}+\frac{\delta^3}{12w^3}+\dots,$$

which contains odd powers alone because the dipole is centred. This oddness will pay off below.

## What the block sum converges to

Define $S_N(w)=\sum u_{\rm d}(w-R)$ with $R=n_1c_1+n_2c_2$ and $|n_i|\le N_i$. For a distant image,

$$\frac{\delta}{w-R}=-\delta\left(\frac1R+\frac{w}{R^2}+\frac{w^2}{R^3}+\frac{w^3}{R^4}+\dots\right).$$

The first and third terms cancel between $R$ and $-R$. The fourth converges absolutely, with a tail of order $N^{-2}$. The second is the delicate one. Let the block grow with $M_1:M_2$ fixed. The shell between a block and its copy enlarged by $\lambda$ contributes in proportion to $\int R^{-2}d^2R=\ln\lambda\int_0^{2\pi}e^{-2i\theta}d\theta=0$, and replacing the sum by this integral costs terms of order $R^{-4}$ per cell. So $S_N$ has a limit for each block shape, approached as $N^{-2}$, but shapes differ by a linear field.

To find that field, shift the point by $c_1$. Relabelling $n_1$ cancels all but two edge rows:

$$S_N(w+c_1)-S_N(w)=\sum_{n_2}\left[u_{\rm d}(\rho+M_1c_1-n_2c_2)-u_{\rm d}(\rho-M_1c_1-n_2c_2)\right],\qquad \rho=w+\tfrac12c_1.$$

Since $u_{\rm d}$ is odd, $-u_{\rm d}(\rho-M_1c_1-n_2c_2)=u_{\rm d}(M_1c_1+n_2c_2-\rho)$. Renaming $n_2\to-n_2$ in this half and writing $W=M_1c_1-n_2c_2$, the summand becomes $u_{\rm d}(W+\rho)+u_{\rm d}(W-\rho)$, which is even in $\rho$. To leading order the change is

$$D_1=\frac{b}{\pi}\,\mathrm{Im}\sum_{n_2}\frac{\delta}{W}\;\to\;\frac b\pi\,\mathrm{Im}\int_{-1}^{1}\frac{\delta M_2\,dt}{M_1c_1-M_2c_2t}
=\frac b\pi\,\mathrm{Im}\left[\frac{\delta}{c_2}\,\mathrm{Log}\frac{M_1c_1+M_2c_2}{M_1c_1-M_2c_2}\right].$$

Here $t=n_2/M_2$, and the $2N_2+1$ intervals of width $1/M_2$ fill $[-1,1]$. The principal logarithm is right because the denominator moves on a straight line that misses the origin, so its angle turns by less than $\pi$. Exchanging the indices 1 and 2 gives $D_2$.

The slope $s$ of the spurious field follows from two linear equations, $s\cdot c_1=D_1$ and $s\cdot c_2=D_2$, and

$$u_{\rm per}(r)=\lim_{N\to\infty}\left[S_N(r)-s\cdot r\right]$$

is periodic.

## Measuring the jump at the symmetric point

The formula for $D_i$ is not needed in practice. The jump can be read from the finite sum itself, and a convenient place is the symmetric point $\rho=0$:

$$D_i=S_N(c_i/2)-S_N(-c_i/2).$$

The jump is even in $\rho$, so the remaining mismatch starts at $\rho^2$. From $\delta/(W+\rho)+\delta/(W-\rho)=2\delta/W+2\delta\rho^2/W^3+\dots$ it is $(b/\pi)\,\mathrm{Im}\sum\delta\rho^2/W^3$. For $M_1=M_2=M$,

$$\sum_{n_2}\frac1{W^3}\to\frac1{M^2}\int_{-1}^1\frac{dt}{(c_1-c_2t)^3}=\frac{1}{2c_2M^2}\left[\frac1{(c_1-c_2)^2}-\frac1{(c_1+c_2)^2}\right]=\frac{2c_1}{M^2(c_1^2-c_2^2)^2}.$$

In a rectangular cell $c_1=L_1$ and $c_2=iL_2$, so $c_1^2-c_2^2=L_1^2+L_2^2$. On the face crossed by $c_1$, $\rho=iy$ with $|y|\le L_2/2$. If $\delta=(c_1+c_2)/2$, then $\mathrm{Im}\,\delta=L_2/2$, and the largest mismatch, at the corners, is

$$\epsilon=\frac{b\,L_1L_2^3}{4\pi M^2(L_1^2+L_2^2)^2}.$$

This gives the block size needed for a chosen accuracy. The other face has $L_1$ and $L_2$ exchanged. Measuring each jump at a distance of $1/\sqrt8$ of the face length from the midpoint of the face would halve the largest mismatch; $\rho=0$ is kept here for simplicity.

## Continuity does not remove the mean stress

Continuity across the faces does not guarantee that the mean strain inside the cell is zero. To find it, integrate $\nabla u_{\rm per}$ over the cell with the cut left out. Gauss's theorem turns this into a boundary integral of $u_{\rm per}$ times the outward normal. Opposite outer faces cancel by periodicity, and small circles around the cores contribute nothing as they shrink. The two sides of the cut remain. Let $m$ be the unit vector obtained by turning $\delta$ counterclockwise through a right angle. The outward normal is $-m$ on the side towards which $m$ points and $+m$ on the other, and $u$ jumps by $-b$ along $m$. The integral is therefore $-(-b)\,m|\delta|$, and the mean elastic distortion is

$$g=\frac{b}{A}(-\delta_y,\;\delta_x),\qquad |g|=\frac{b|\delta|}{A}.$$

Periodic displacements in an untilted cell thus carry the mean stress $C_{44}g$. To remove it, use

$$u_{\rm free}=u_{\rm per}-g\cdot r .$$

This field is not periodic: it changes by $T_i=-g\cdot c_i$ over a cell vector. The cell must follow, so $c_i$ acquires the $z$ component $T_i$. With $\delta=\alpha c_1+\beta c_2$ the definition of $g$ gives

$$T_1=\beta b,\qquad T_2=-\alpha b .$$

For a rectangle the raw sum can now be placed between the two choices. The logarithm for $D_1$ is $2i\arctan(M_2L_2/M_1L_1)$, so

$$s_x=\frac{D_1}{L_1}=\frac{b\delta_y}{A}\,\frac2\pi\arctan\frac{M_2L_2}{M_1L_1}=-n_xg_x .$$

In the same way $s_y=-n_yg_y$, with the inverse ratio in the arctangent, so $n_x+n_y=1$. The raw sum $u_{\rm per}+s\cdot r$ has lost a fraction $n_x$ of one component of $g$ and $n_y$ of the other. When both components of $g$ are nonzero, it is neither periodic nor free of mean stress for any block with edges along $c_1$ and $c_2$, infinite rows or columns included. Other stacking directions can behave differently: if $\delta$ lies along a lattice direction, infinite rows parallel to it, stacked afterwards, give the stress-free field.

The cost of leaving $g$ in place follows from the energy per unit length. Adding a uniform distortion $e$ to $u_{\rm per}$, with the cores held fixed, changes it by

$$\frac{C_{44}}2\int\left(|\nabla u_{\rm per}+e|^2-|\nabla u_{\rm per}|^2\right)d^2r=C_{44}A\left(e\cdot g+\tfrac12|e|^2\right).$$

The minimum is at $e=-g$, so the untilted cell stores the excess

$$\Delta E=\tfrac12C_{44}A|g|^2=\frac{C_{44}b^2|\delta|^2}{2A}.$$

If cell and dipole are enlarged together, $\Delta E$ stays the same. The stress falls with cell size, but this energy does not.

The excess also grows with $|\delta|$, so it pulls the two cores together with a force per length $C_{44}b^2|\delta|/A=C_{44}|g|b$. For $\delta=(c_1+c_2)/2$ no other force acts. A half turn about either core maps the whole array onto itself and reverses the gradient there, so in the tilted cell the field at a core due to everything else must vanish. In the untilted cell it equals $g$.

## The resulting scheme

1. Fold the atoms into a cell centred on the dipole, where the truncation error is smallest.
2. Compute $S_N$ at the atoms and at the four points $\pm c_i/2$; obtain $D_i$ and $s$.
3. Displace each atom along $z$ by $S_N-s\cdot r-g\cdot r$, and give the cell vectors the components $T_i$.
4. For each bond from atom $i$ to the image of atom $j$ displaced by $n_1c_1+n_2c_2$, form $u_j-u_i+n_1T_1+n_2T_2$, reduce it modulo $b$, and compare it with the true field difference.

The last step needs a field that does not come from the image sum. With $c_1$ along $x$ and $\tau=c_2/c_1$, such a field is

$$u_{\rm per}=\frac b{2\pi}\arg\frac{\theta_1(\pi(w+\delta/2)/c_1\,|\,\tau)}{\theta_1(\pi(w-\delta/2)/c_1\,|\,\tau)}+\frac{b\delta_x}{A}\,y\quad(\mathrm{mod}\ b).$$

The Jacobi function $\theta_1$ has simple zeros at the lattice points, which supply the cores. Over $c_1$ it changes sign, and the ratio is unchanged. Over $c_2$ it gains $-e^{-i\pi\tau-2iv}$, with $v$ its argument, so the ratio gains $e^{-2\pi i\delta/c_1}$. The first term then changes by $-b\delta_x/c_1$, which the linear term cancels because $A=c_1\,\mathrm{Im}\,c_2$.

An oblique cell with $c_1=(5,0)$, $c_2=(1.5,4)$ and $\delta=(1.2,0.9)$ nm tests the corrected sum without the help of mirror symmetry. With $b=0.519$ nm and $N_1=N_2=40$, the corrected sum and the theta functions differ by at most $1.5\times10^{-6}$ nm at eight random points.

## A wurtzite cell in the regime of GaN

Take the model inputs $a=0.319$ nm, $c=b=0.519$ nm and $C_{44}=100$ GPa, chosen to lie in the regime of GaN. A cell of $16\times10$ orthorhombic units, one period thick, has $L_1=5.104$ nm, $L_2=5.525$ nm, $A=28.20$ nm² and 1280 atoms. The cores sit in hexagon centres with $\delta=(c_1+c_2)/2$, 3.761 nm apart.

For a $40\times40$ sum (the values of $N_1\times N_2$), $\delta_y=L_2/2$ gives

$$D_1=\frac b\pi\arctan\frac{L_2}{L_1}=0.1652\times0.825=0.136\ \text{nm},$$

and similarly $D_2=-0.123$ nm. Measured jumps agree to about $10^{-5}$ nm. An $80\times20$ sum gives 0.044 and $-0.215$ nm instead, yet after correction the two sums differ by at most $4\times10^{-6}$ nm at the atoms compared.

The estimate for the corner mismatch becomes $\epsilon=0.0111\ \text{nm}/M^2$, or $1.01\times10^{-4}$, $2.64\times10^{-5}$ and $6.8\times10^{-6}$ nm for $N=10$, 20 and 40. The measured values are the same to these digits.

Of the 2560 bonds, 72 cross a cell face. Their lengths are:

| Displacements | Face bonds (nm) |
|---|---|
| raw sum | 0.193 to 0.282 |
| periodic, untilted cell | 0.191 to 0.201 |
| free of mean stress, tilted cell | 0.192 to 0.199 |

Perfect bonds measure 0.195 nm. The raw sum misplaces the partner across a face by 0.13 nm (median), a quarter of $b$. In the untilted cell the error is at most $6.4\times10^{-6}$ nm, so the continuity test is passed there too, although

$$|g|=\frac{0.519\times3.761}{28.20}=0.0692,\qquad C_{44}|g|=6.9\ \text{GPa}.$$

The pull on each core is $6.92\ \text{GPa}\times0.519\ \text{nm}=3.6$ N/m. The excess energy is $\tfrac12\times100\times28.20\times0.0692^2=6.8$ GPa nm², or 42 eV/nm (22 eV per period). These are linear-elastic values; at a mean shear of 7 % an atomistic model need not reproduce them to these digits. Tilting the cell by $T_1=b/2=0.26$ nm and $T_2=-0.26$ nm removes all three. The field at the positive core from everything else drops from 0.069 to below $10^{-6}$.

## What the cell leaves out

The result is a starting structure for atomistic relaxation. At the atoms nearest a core, 0.184 nm away, the shear of a single line is $b/2\pi r=0.45$, and the largest bond stretch is 22 %. Linear elasticity fails there, and the core structure must come from an atomistic energy model.

For growth on (0001) the cell is repeated along $z$ and given a free surface. The cut then appears on it as a step of height $b$ joining the two cores. The step can act as a growth source only if it can bow out between them, which requires a core spacing larger than the diameter of the critical nucleus. The supersaturation this demands at 3.76 nm depends on the step energy, which is not part of this model. An isolated pair of opposite cores above the threshold sends out closed loops; in this cell each core has four opposite cores at the same 3.76 nm, so a bowing step meets its neighbours within one cell. In the tilted cell the lattice is undistorted on average, so the mean surface slope $|g|=0.069$, about 4°, is carried by this step: the slab is vicinal.

The surface also relaxes in its plane. Let $z$ now point from the surface into the crystal, and count angles counterclockwise about this new axis, which leaves the sign of $b$ unchanged. The tangential displacement $v$ around one line must satisfy $C_{66}(v_{rr}+v_r/r-v/r^2)+C_{44}v_{zz}=0$, and $v_z+b/2\pi r=0$ at $z=0$. Put $Z=z\sqrt{C_{66}/C_{44}}$ and $R=\sqrt{r^2+Z^2}$. The function $\phi=Z\ln(R+Z)-R$ has $\phi_{ZZ}=1/R$ and $\phi_{rr}+\phi_r/r=-1/R$, so it is harmonic, and $-\phi_r=r/(R+Z)$ solves the first equation. Its $Z$ derivative at the surface is $-1/r$, which fixes the factor:

$$v=\frac b{2\pi}\sqrt{\frac{C_{44}}{C_{66}}}\,\frac r{R+Z}.$$

With $C_{66}=120$ GPa (rough) the surface shift around a single line is 0.075 nm, 15 % of $b$; in the cell the other lines reduce it away from the core. It is absent from the starting structure and has to develop during relaxation.

The cell is far from a real film in line density: $7\times10^{12}$ cm⁻² against roughly $10^9$ cm⁻² for threading dislocations of all types in a GaN layer on a foreign substrate. At the film's density, with the same cell proportions and the same relative core positions, $|g|$ would fall by $\sqrt{7100}\approx84$ and the untilted stress to about 0.08 GPa, while the excess energy would stay at 42 eV/nm. Heating from 300 to 1300 K, with a rough expansion coefficient of $5\times10^{-6}$ K⁻¹, changes lengths by 0.5 %, little beside the core strains. The remaining values are in the numerical output below.

## Numbers as computed

```
a, c = b (rough): 0.319, 0.519 nm
C44, C66 (rough): 100, 120 GPa
cell edges L1, L2: 5.104, 5.525 nm; area 28.20 nm^2
atoms 1280, bonds 2560, crossing faces 72
delta: (2.552, 2.763) nm
core separation: 3.761 nm
raw jumps D1, D2, N=40x40: 0.13630, -0.12321 nm
  edge-row formula: 0.13629, -0.12321 nm
raw jumps, N=80x20: 0.04444, -0.21506 nm
  edge-row formula: 0.04444, -0.21506 nm
slope s, N=40x40: 0.02670, -0.02230
shares n_x, n_y: 0.5252, 0.4748
face mismatch after correction, N=10: 1.01e-04 nm
face mismatch after correction, N=20: 2.64e-05 nm
face mismatch after correction, N=40: 6.77e-06 nm
two block shapes, corrected, differ by: 4.0e-06 nm
oblique cell, sum minus theta: 1.5e-06 nm
face bonds, raw error (median): 0.1300 nm
face bonds, corrected error (max): 6.4e-06 nm
mean distortion g, formula: -0.05084, 0.04697
mean distortion, quadrature: -0.05084, 0.04697
regular field at + core, untilted: -0.05084, 0.04697
regular field at + core, tilted (size): 2.9e-07
mean shear stress, untilted: 6.92 GPa
force on a core, untilted: 3.59 N/m
excess energy, untilted: 42.2 eV/nm
excess energy per period b: 21.9 eV
cell tilt along z, c1, c2: 0.2595, -0.2595 nm
Burgers circuits: 0.5190, -0.5190 nm
perfect bonds: 0.1946 to 0.1953 nm
face bonds, raw: 0.1925 to 0.2819 nm
face bonds, untilted: 0.1905 to 0.2012 nm
face bonds, tilted: 0.1920 to 0.1991 nm
nearest atom to core: 0.184 nm
single-line shear there: 0.448
largest bond stretch, tilted: 22.1 %
free-surface in-plane shift, one line: 0.075 nm
expansion (rough): 5e-06 1/K, 300 to 1300 K
thermal strain: 0.5 %
line density of cell: 7.1e+12 cm^-2
line density of a film (rough): 1e+09 cm^-2
```
